# Helium Integrals in r1, r2 and r12 from One Generating Function: test program

```python
"""
Result under test: for integers a, b, c >= -1 and positive pair sums of exponents,
  integral of r1^a r2^b r12^c exp(-alpha r1 - beta r2 - gamma r12) d3r1 d3r2
    = 16 pi^2 G(a+1, b+1, c+1),
where G(l,m,n) = (-d/dalpha)^l (-d/dbeta)^m (-d/dgamma)^n of
  1/((alpha+beta)(beta+gamma)(gamma+alpha))
is generated by the Sack-Roothaan-Kolos recursion through auxiliary tables A and B.
r1, r2: electron-nucleus distances; r12: electron-electron distance.
Lengths are in bohr (a0), exponents in 1/a0, energies in hartree (Eh).
The integrals are then used for variational helium with a fixed point nucleus.
"""
from fractions import Fraction
from itertools import product
from math import comb, factorial, log, pi
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar


def recursion_tables(alpha, beta, gamma, top):
    """Tables A, B, G for all indices 0..top; works for floats and Fractions."""
    s12, s13, s23 = alpha + beta, alpha + gamma, beta + gamma
    A, B, G = {}, {}, {}
    for l, m, n in product(range(top + 1), repeat=3):
        key = (l, m, n)
        A[key] = factorial(m + n) / s23 ** (m + n + 1) if l == 0 else 0
        value = A[key]
        if l:
            value += l * B[l - 1, m, n]
        if n:
            value += n * B[l, m, n - 1]
        B[key] = value / s13
        value = B[key]
        if l:
            value += l * G[l - 1, m, n]
        if m:
            value += m * G[l, m - 1, n]
        G[key] = value / s12
    return A, B, G


def positive_sum(l, m, n, alpha, beta, gamma):
    """Closed finite sum for G(l,m,n)."""
    total = 0
    for i, j, k in product(range(l + 1), range(m + 1), range(n + 1)):
        p, q, s = i + j, m - j + k, n - k + l - i
        total += (comb(l, i) * comb(m, j) * comb(n, k)
                  * factorial(p) * factorial(q) * factorial(s)
                  / ((alpha + beta) ** (p + 1) * (beta + gamma) ** (q + 1)
                     * (gamma + alpha) ** (s + 1)))
    return total


def shape_nodes(count):
    """Nodes for t = r_small/r_large and y, where cos(theta) = 1 - 2 y^2.
    The unit square is split into two triangles to remove the r12 = 0 corner."""
    x, w = np.polynomial.legendre.leggauss(count)
    x, w = (x + 1) / 2, w / 2
    rho, eta = np.meshgrid(x, x, indexing="ij")
    area = np.outer(w, w) * rho
    p = np.concatenate([rho.ravel(), (rho * eta).ravel()])
    y = np.concatenate([(rho * eta).ravel(), rho.ravel()])
    area = np.concatenate([area.ravel(), area.ravel()])
    t = 1 - p
    d = np.sqrt(p ** 2 + 4 * t * y ** 2)      # r12 / r_large
    return t, y, d, area * 4 * y * t ** 2


SHAPE = shape_nodes(40)


def direct_integral(a, b, c, alpha, beta, gamma):
    """Definition in r1, r2, cos(theta); the overall scale is a factorial integral."""
    t, _, d, weight = SHAPE
    order = a + b + c + 5
    total = 0.0
    for small_power, big_exp, small_exp in ((b, alpha, beta), (a, beta, alpha)):
        kappa = big_exp + small_exp * t + gamma * d
        total += np.sum(weight * t ** float(small_power) * d ** float(c)
                        * factorial(order) / kappa ** (order + 1))
    return 8 * pi ** 2 * total


# ---------- tests of the integrals ----------
al, be, ga = 1.875, 1.25, -0.375              # exactly representable in binary
exact_exponents = tuple(Fraction(v) for v in (al, be, ga))
A, B, G = recursion_tables(al, be, ga, 12)
G_exact = recursion_tables(*exact_exponents, 12)[2]

worst_quadrature = 0.0
for exponents in ((al, be, ga), (1.5, 1.5, 0.0), (0.7, 1.1, 0.9)):
    table = recursion_tables(*exponents, 3)[2]
    for a, b, c in product(range(-1, 3), repeat=3):
        numeric = direct_integral(a, b, c, *exponents)
        formula = 16 * pi ** 2 * table[a + 1, b + 1, c + 1]
        worst_quadrature = max(worst_quadrature, abs(formula / numeric - 1))
assert worst_quadrature < 1e-9

x, y, z = sp.symbols("x y z")
generator = 1 / ((x + y) * (y + z) * (z + x))
point = {s: sp.Rational(f.numerator, f.denominator)
         for s, f in zip((x, y, z), exact_exponents)}
for l, m, n in product(range(3), repeat=3):
    derivative = generator
    for symbol, times in ((x, l), (y, m), (z, n)):
        for _ in range(times):
            derivative = -sp.diff(derivative, symbol)
    value = derivative.subs(point)
    assert Fraction(int(value.p), int(value.q)) == G_exact[l, m, n]

for l, m, n in product(range(5), repeat=3):
    assert positive_sum(l, m, n, *exact_exponents) == G_exact[l, m, n]

rounding = max(abs(float(Fraction(G[k]) / G_exact[k] - 1)) for k in G)
assert rounding < 1e-13

log_formula = 16 * pi ** 2 * log((al + be) / (al + ga)) / ((be + ga) * (be - ga))
log_numeric = direct_integral(-2, -1, -1, al, be, ga)
assert abs(log_formula / log_numeric - 1) < 1e-9
equal_limit = 16 * pi ** 2 / ((0.8 + 0.8) * (1.3 + 0.8))
assert abs(equal_limit / direct_integral(-2, -1, -1, 1.3, 0.8, 0.8) - 1) < 1e-9


# ---------- helium: polynomials are dicts {(a, b, c): coefficient} ----------
def add(*polynomials):
    out = {}
    for poly in polynomials:
        for key, value in poly.items():
            out[key] = out.get(key, 0.0) + value
    return out


def times(f, g):
    out = {}
    for (a, b, c), u in f.items():
        for (i, j, k), v in g.items():
            key = (a + i, b + j, c + k)
            out[key] = out.get(key, 0.0) + u * v
    return out


def distance_derivatives(f, zeta):
    """Derivatives of f*exp(-zeta(r1+r2)) by r1, r2, r12, exponential removed."""
    d1 = {(a - 1, b, c): a * v for (a, b, c), v in f.items() if a}
    d2 = {(a, b - 1, c): b * v for (a, b, c), v in f.items() if b}
    d12 = {(a, b, c - 1): c * v for (a, b, c), v in f.items() if c}
    decay = {key: -zeta * v for key, v in f.items()}
    return add(d1, decay), add(d2, decay), d12


NUCLEAR_CHARGE = 2
COS1 = {(1, 0, -1): 0.5, (-1, 0, 1): 0.5, (-1, 2, -1): -0.5}
COS2 = {(0, 1, -1): 0.5, (0, -1, 1): 0.5, (2, -1, -1): -0.5}
COULOMB = {(-1, 0, 0): -NUCLEAR_CHARGE, (0, -1, 0): -NUCLEAR_CHARGE, (0, 0, -1): 1.0}


def helium_matrices(basis, zeta):
    table = recursion_tables(2 * zeta, 2 * zeta, 0.0, 11)[2]

    def integrate(poly):                      # a power below -1 raises KeyError
        return 16 * pi ** 2 * sum(v * table[a + 1, b + 1, c + 1]
                                  for (a, b, c), v in poly.items())

    slopes = [distance_derivatives(f, zeta) for f in basis]
    size = len(basis)
    S, T, V = (np.zeros((size, size)) for _ in range(3))
    for i in range(size):
        for j in range(i + 1):
            f1, f2, f12 = slopes[i]
            g1, g2, g12 = slopes[j]
            both = times(f12, g12)
            gradient = add(times(f1, g1), times(f2, g2), both, both,
                           times(COS1, add(times(f1, g12), times(f12, g1))),
                           times(COS2, add(times(f2, g12), times(f12, g2))))
            overlap = times(basis[i], basis[j])
            S[i, j] = S[j, i] = integrate(overlap)
            T[i, j] = T[j, i] = 0.5 * integrate(gradient)
            V[i, j] = V[j, i] = integrate(times(COULOMB, overlap))
    return S, T, V


def ground_state(basis, zeta):
    S, T, V = helium_matrices(basis, zeta)
    scale = 1 / np.sqrt(np.diag(S))
    both = np.outer(scale, scale)
    energies, vectors = eigh((T + V) * both, S * both)
    return energies[0], vectors[:, 0] * scale, (S, T, V)


def optimize(basis):
    result = minimize_scalar(lambda q: ground_state(basis, q)[0], bounds=(1.3, 2.3),
                             method="bounded", options={"xatol": 1e-10})
    return result.x


def energy_by_quadrature(basis, coefficients, zeta):
    """Rayleigh quotient with complex-step Cartesian gradients on a 3D grid."""
    t, y, _, weight = shape_nodes(24)
    s, ws = np.polynomial.laguerre.laggauss(20)
    rate = 2 * zeta * (1 + t)[:, None]
    r = s[None, :] / rate
    weight = weight[:, None] * (ws * np.exp(s))[None, :] / rate * r ** 5
    cosine = (1 - 2 * y ** 2)[:, None]
    sine = (2 * y * np.sqrt(1 - y ** 2))[:, None]
    small = r * t[:, None]
    zero = np.zeros_like(r)
    position = [zero, zero, r, small * sine, zero, small * cosine]
    terms = add(*[{k: q * v for k, v in f.items()}
                  for q, f in zip(coefficients, basis)])
    top = max(max(key) for key in terms)

    def distances(p):
        return (np.sqrt(p[0] ** 2 + p[1] ** 2 + p[2] ** 2),
                np.sqrt(p[3] ** 2 + p[4] ** 2 + p[5] ** 2),
                np.sqrt((p[0] - p[3]) ** 2 + (p[1] - p[4]) ** 2 + (p[2] - p[5]) ** 2))

    def wave(p):
        dist = distances(p)
        powers = []
        for q in dist:
            row = [np.ones_like(q)]
            for _ in range(top):
                row.append(row[-1] * q)
            powers.append(row)
        total = sum(v * powers[0][a] * powers[1][b] * powers[2][c]
                    for (a, b, c), v in terms.items())
        return total * np.exp(-zeta * (dist[0] + dist[1]))

    psi = wave(position)
    step = 1e-30
    gradient_squared = 0.0
    for axis in range(6):
        shifted = list(position)
        shifted[axis] = position[axis] + 1j * step
        gradient_squared = gradient_squared + (wave(shifted).imag / step) ** 2
    r1, r2, r12 = distances(position)
    potential = -NUCLEAR_CHARGE / r1 - NUCLEAR_CHARGE / r2 + 1 / r12
    return (np.sum(weight * (0.5 * gradient_squared + potential * psi ** 2))
            / np.sum(weight * psi ** 2))


one_term = [{(0, 0, 0): 1.0}]
three_terms = one_term + [{(0, 0, 1): 1.0},
                          {(2, 0, 0): 1.0, (0, 2, 0): 1.0, (1, 1, 0): -2.0}]
large_basis = [{(a, b, c): 1.0, (b, a, c): 1.0}
               for a in range(5) for b in range(a, 5) for c in range(5)
               if a + b + c <= 4]

zeta1 = optimize(one_term)
E1, _, (S1, T1, V1) = ground_state(one_term, zeta1)
repulsion_table = recursion_tables(2 * zeta1, 2 * zeta1, 0.0, 2)[2]
repulsion = repulsion_table[1, 1, 0] / repulsion_table[1, 1, 1]
zeta3 = optimize(three_terms)
E3, c3, (S3, T3, V3) = ground_state(three_terms, zeta3)
c3 = c3 / c3[0]
norm3 = c3 @ S3 @ c3
kinetic3, potential3 = c3 @ T3 @ c3 / norm3, c3 @ V3 @ c3 / norm3
E22, c22, _ = ground_state(large_basis, zeta3)
Q3 = energy_by_quadrature(three_terms, c3, zeta3)
Q22 = energy_by_quadrature(large_basis, c22, zeta3)

assert abs(repulsion - 5 * zeta1 / 8) < 1e-10
assert abs(E1 - energy_by_quadrature(one_term, [1.0], zeta1)) < 1e-9
assert abs(E3 - Q3) < 1e-9
assert abs(E22 - Q22) < 1e-8                  # near-dependent basis amplifies rounding
assert abs(potential3 / kinetic3 + 2) < 1e-5  # limited by the flat minimum in zeta

# ---------- numbers for the text ----------
hartree_eV = physical_constants["Hartree energy in eV"][0]
hartree_J = physical_constants["Hartree energy"][0]
bohr_m = physical_constants["Bohr radius"][0]
print(f"Bohr radius a0 = {bohr_m:.6e} m")
print(f"Hartree energy Eh = {hartree_J:.6e} J")
print(f"alpha, beta, gamma = {al}, {be}, {ga} 1/a0")
print(f"alpha+beta, gamma+alpha, beta+gamma = {al+be}, {ga+al}, {be+ga} 1/a0")
for key in ((0, 0, 0), (0, 0, 1), (0, 1, 0), (0, 1, 1)):
    print(f"A{key} = {A[key]:.8f} a0^{1 + sum(key)}")
for key in ((0, 0, 0), (0, 0, 1), (0, 1, 0), (1, 0, 0),
            (0, 1, 1), (1, 0, 1), (1, 1, 0), (1, 1, 1)):
    print(f"B{key} = {B[key]:.8f} a0^{2 + sum(key)}")
for key in ((0, 0, 0), (0, 0, 1), (0, 1, 1), (1, 0, 1), (1, 1, 1)):
    print(f"Gamma{key} = {G[key]:.8f} a0^{3 + sum(key)}")
print(f"integral a=b=c=0, recursion = {16*pi**2*G[1,1,1]:.6f} a0^6")
print(f"integral a=b=c=0, quadrature = {direct_integral(0,0,0,al,be,ga):.6f} a0^6")
print(f"integral a=-2,b=c=-1, logarithm = {log_formula:.6f} a0^2")
print(f"integral a=-2,b=c=-1, quadrature = {log_numeric:.6f} a0^2")
print(f"largest relative deviation, 192 quadratures = {worst_quadrature:.1e}")
print(f"largest relative rounding error, indices to 12 = {rounding:.1e}")
print(f"one term: zeta = {zeta1:.5f} 1/a0")
print(f"one term: mean 1/r12 energy = {repulsion:.6f} Eh")
print(f"one term: energy = {E1:.6f} Eh")
print(f"three terms: zeta = {zeta3:.5f} 1/a0")
for name, matrix, unit in (("S", S3, "(no unit)"), ("T", T3, "Eh"), ("V", V3, "Eh")):
    for i in range(3):
        row = ", ".join(f"{v:.6f}" for v in matrix[i] / S3[0, 0])
        print(f"{name}/S00 row {i + 1} = {row} {unit}")
print(f"coefficient of r12/a0 = {c3[1]:.6f} (no unit)")
print(f"coefficient of (r1-r2)^2/a0^2 = {c3[2]:.6f} (no unit)")
print(f"three terms: kinetic energy = {kinetic3:.6f} Eh")
print(f"three terms: potential energy = {potential3:.6f} Eh")
print(f"three terms: energy, recursion = {E3:.8f} Eh")
print(f"three terms: energy, quadrature = {Q3:.8f} Eh")
print(f"three terms: energy = {E3 * hartree_eV:.4f} eV")
print(f"large basis: number of functions = {len(large_basis)}")
print(f"large basis: energy, recursion = {E22:.8f} Eh")
print(f"large basis: energy, quadrature = {Q22:.8f} Eh")
print(f"large basis: energy = {E22 * hartree_eV:.4f} eV")
print(f"three-term energy minus large-basis energy = {(E3 - E22)*1000:.4f} mEh")
print("PASS")
```

It prints:

```
Bohr radius a0 = 5.291772e-11 m
Hartree energy Eh = 4.359745e-18 J
alpha, beta, gamma = 1.875, 1.25, -0.375 1/a0
alpha+beta, gamma+alpha, beta+gamma = 3.125, 1.5, 0.875 1/a0
A(0, 0, 0) = 1.14285714 a0^1
A(0, 0, 1) = 1.30612245 a0^2
A(0, 1, 0) = 1.30612245 a0^2
A(0, 1, 1) = 2.98542274 a0^3
B(0, 0, 0) = 0.76190476 a0^2
B(0, 0, 1) = 1.37868481 a0^3
B(0, 1, 0) = 0.87074830 a0^3
B(1, 0, 0) = 0.50793651 a0^3
B(0, 1, 1) = 2.57078069 a0^4
B(1, 0, 1) = 1.25774754 a0^4
B(1, 1, 0) = 0.58049887 a0^4
B(1, 1, 1) = 2.10085304 a0^5
Gamma(0, 0, 0) = 0.24380952 a0^3
Gamma(0, 0, 1) = 0.44117914 a0^4
Gamma(0, 1, 1) = 0.96382715 a0^5
Gamma(1, 0, 1) = 0.54365654 a0^5
Gamma(1, 1, 1) = 1.15466775 a0^6
integral a=b=c=0, recursion = 182.337823 a0^6
integral a=b=c=0, quadrature = 182.337823 a0^6
integral a=-2,b=c=-1, logarithm = 81.514737 a0^2
integral a=-2,b=c=-1, quadrature = 81.514737 a0^2
largest relative deviation, 192 quadratures = 6.8e-15
largest relative rounding error, indices to 12 = 4.9e-16
one term: zeta = 1.68750 1/a0
one term: mean 1/r12 energy = 1.054687 Eh
one term: energy = -2.847656 Eh
three terms: zeta = 1.81607 1/a0
S/S00 row 1 = 1.000000, 1.204526, 0.454807 (no unit)
S/S00 row 2 = 1.204526, 1.819228, 0.803479 (no unit)
S/S00 row 3 = 0.454807, 0.803479, 0.827398 (no unit)
T/S00 row 1 = 3.298102, 2.837606, 1.500000 Eh
T/S00 row 2 = 2.837606, 4.000000, 2.512296 Eh
T/S00 row 3 = 1.500000, 2.512296, 4.548071 Eh
V/S00 row 1 = -6.129228, -6.500000, -2.994106 Eh
V/S00 row 2 = -6.500000, -8.706999, -4.851275 Eh
V/S00 row 3 = -2.994106, -4.851275, -5.603485 Eh
coefficient of r12/a0 = 0.291786 (no unit)
coefficient of (r1-r2)^2/a0^2 = 0.130815 (no unit)
three terms: kinetic energy = 2.902432 Eh
three terms: potential energy = -5.804864 Eh
three terms: energy, recursion = -2.90243203 Eh
three terms: energy, quadrature = -2.90243203 Eh
three terms: energy = -78.9792 eV
large basis: number of functions = 22
large basis: energy, recursion = -2.90370267 Eh
large basis: energy, quadrature = -2.90370267 Eh
large basis: energy = -79.0138 eV
three-term energy minus large-basis energy = 1.2706 mEh
PASS
```
